# Strain-quenched spin-orbit coupling and D in the divacancy triplet-E state: verification in Python

```python
# Result under test: in an orbital doublet E with spin 1, transverse strain delta
# much larger than the axial spin-orbit constant lam removes the first-order
# spin-orbit splitting and leaves axial zero-field parameters
#   D(upper/lower) = D +/- (lam^2 + d2^2 - d1^2/2) / (2 delta).
# delta: half the orbital splitting; phi: strain angle in the orbital plane;
# D: axial spin-spin constant; d1, d2: transverse spin-spin constants.
# Pauli matrices act on the real orbitals (e_x, e_y). Energies are in GHz.
import numpy as np
from scipy import constants as const

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
I2, I3 = np.eye(2), np.eye(3)
Sx = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex) / np.sqrt(2)
Sy = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2)
Sz = np.diag([1, 0, -1]).astype(complex)
Q1, Q2 = Sx @ Sx - Sy @ Sy, Sx @ Sy + Sy @ Sx
X1, X2 = Sx @ Sz + Sz @ Sx, Sy @ Sz + Sz @ Sy
AX = Sz @ Sz - 2 * I3 / 3
GHZ_PER_EV = const.e / const.h / 1e9


def strain_term(delta, phi):
    return delta * (np.cos(phi) * sz + np.sin(phi) * sx)


def fine_structure(lam, D, d1, d2):
    return (lam * np.kron(sy, Sz) + D * np.kron(I2, AX)
            + d2 * (np.kron(sz, Q1) + np.kron(sx, Q2))
            + d1 * (np.kron(sz, X1) - np.kron(sx, X2)))


def real_branches(phi):
    return (np.array([np.cos(phi / 2), np.sin(phi / 2)]),
            np.array([-np.sin(phi / 2), np.cos(phi / 2)]))


def branch_hamiltonians(delta, phi, lam, D, d1, d2):
    """Spin Hamiltonians of upper and lower branch from full diagonalization."""
    H = np.kron(strain_term(delta, phi), I3) + fine_structure(lam, D, d1, d2)
    energy, vec = np.linalg.eigh(H)
    out = []
    for orbital, part, sign in zip(real_branches(phi),
                                   (slice(3, 6), slice(0, 3)), (1, -1)):
        model = np.kron(orbital[:, None], I3)
        u, _, wh = np.linalg.svd(model.conj().T @ vec[:, part])
        rot = u @ wh
        out.append(rot @ np.diag(energy[part] - sign * delta) @ rot.conj().T)
    return out


def second_order(delta, phi, lam, D, d1, d2):
    """Derived branch Hamiltonians through second order."""
    c, s = np.cos(phi), np.sin(phi)
    along = d2 * (c * Q1 + s * Q2) + d1 * (c * X1 - s * X2)
    T = d2 * (-s * Q1 + c * Q2) + d1 * (-s * X1 - c * X2)
    square = (lam**2 * Sz @ Sz + T @ T) / (2 * delta)
    cross = 1j * lam * (T @ Sz - Sz @ T) / (2 * delta)
    return [D * AX + sign * (along + square) + cross for sign in (1, -1)]


def axial_part(H):
    return np.trace(H @ AX).real / np.trace(AX @ AX).real


def rhombic_part(H, phi):
    Q = np.cos(phi) * Q1 + np.sin(phi) * Q2
    return np.trace(H @ Q).real / np.trace(Q @ Q).real


def orbital_shifts(delta, lam, phi=0.0):
    """Energy of ms=1 minus ms=0 due to spin-orbit coupling: (lower, upper)."""
    base = strain_term(delta, phi)
    return np.linalg.eigvalsh(base + lam * sy) - np.linalg.eigvalsh(base)


# ---- model inputs (round values) ----
lam, D, d1, d2 = 4.0, 1.0, 0.05, 0.4
coupling_eV, strain, phi = 2.0, 5e-5, np.deg2rad(25)
hw_meV, ejt_meV, singlet_eV = 60.0, 20.0, 0.5
lifetime_ns, dD_dstrain = 15.0, 10.0
delta = coupling_eV * strain * GHZ_PER_EV
gap = 2 * delta
second = lam**2 / gap

# ---- two-particle origin of the axial spin-orbit term ----
zeta = 2 * lam


def embed(m):
    big = np.zeros((3, 3), complex)
    big[1:, 1:] = m
    return big


def two_body_sum(h):
    return np.kron(h, np.eye(6)) + np.kron(np.eye(6), h)


def pair_state(orb, symmetry, spin):
    space = np.zeros((3, 3))
    space[0, orb], space[orb, 0] = 1, symmetry
    return np.einsum('ac,bd->abcd', space / np.sqrt(2), spin).reshape(36)


uu, dd = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
t0 = np.array([[0, 1], [1, 0]]) / np.sqrt(2)
s0 = np.array([[0, 1], [-1, 0]]) / np.sqrt(2)
trip = np.array([pair_state(o, -1, s) for o in (1, 2) for s in (uu, t0, dd)]).T
sing = np.array([pair_state(o, 1, s0) for o in (1, 2)]).T
so_axial = two_body_sum(zeta * np.kron(embed(sy), sz / 2))
assert np.allclose(trip.T @ so_axial @ trip, lam * np.kron(sy, Sz))
lx, ly = np.zeros((3, 3), complex), np.zeros((3, 3), complex)
lx[2, 0], lx[0, 2], ly[0, 1], ly[1, 0] = -1j, 1j, -1j, 1j
so_trans = two_body_sum(zeta * (np.kron(lx, sx / 2) + np.kron(ly, sy / 2)))
assert np.linalg.norm(so_trans @ trip) > 1
assert np.allclose(trip.T @ so_trans @ trip, 0)

# ---- symmetry of the fine-structure terms ----
def spin_rotation(S, angle):
    w, v = np.linalg.eigh(S)
    return v @ np.diag(np.exp(-1j * angle * w)) @ v.conj().T


th = 2 * np.pi / 3
turn = np.array([[np.cos(th), -np.sin(th)], [np.sin(th), np.cos(th)]])
C3 = np.kron(turn, spin_rotation(Sz, th))
mirror = np.kron(sz, spin_rotation(Sy, np.pi))
for pars in np.eye(4):
    F = fine_structure(*pars)
    assert np.allclose(C3 @ F, F @ C3) and np.allclose(mirror @ F, F @ mirror)
W = np.kron(strain_term(1, phi), I3)
assert np.linalg.norm(C3 @ W - W @ C3) > 0.1

# ---- quenching: real branches, quadratic instead of linear response ----
for angle in (0.0, 0.7, 2.9):
    vec = np.linalg.eigh(strain_term(delta, angle))[1]
    m = vec.conj().T @ sy @ vec
    assert np.allclose(np.diag(m), 0) and np.isclose(abs(m[0, 1]), 1)
    exact = np.hypot(delta, lam) - delta
    assert np.allclose(orbital_shifts(delta, lam, angle), [-exact, exact])
ratio_free = orbital_shifts(0, 0.2)[1] / orbital_shifts(0, 0.1)[1]
ratio_strained = orbital_shifts(delta, 0.2)[1] / orbital_shifts(delta, 0.1)[1]
assert abs(ratio_free - 2) < 1e-9 and abs(ratio_strained - 4) < 1e-3
v1 = np.linalg.eigh(strain_term(delta, phi) + lam * sy)[1]
moment = np.diag(v1.conj().T @ sy @ v1).real
assert np.allclose(moment, np.array([-1, 1]) * lam / np.hypot(delta, lam))

# ---- full second-order operator: remaining error must fall as delta^-2 ----
def operator_error(dl):
    args = (dl, 0.7, lam, D, 0.6, 0.8)
    return max(np.linalg.norm(a - b) for a, b in
               zip(branch_hamiltonians(*args), second_order(*args)))


error_ratio = operator_error(200.0) / operator_error(400.0)
assert 3.5 < error_ratio < 4.5
for l_test in (0.0, 5.0):   # large d1, d2 so that their squares are visible
    up, low = branch_hamiltonians(2000.0, 1.1, l_test, D, 2.0, 3.0)
    found = 2000.0 * (axial_part(up) - axial_part(low))
    assert abs(found / (l_test**2 + 3.0**2 - 2.0**2 / 2) - 1) < 0.01

# ---- worked example, all fine-structure terms kept ----
H_up, H_low = branch_hamiltonians(delta, phi, lam, D, d1, d2)
D_num = np.array([axial_part(H_up), axial_part(H_low)])
E_num = np.array([rhombic_part(H_up, phi), rhombic_part(H_low, phi)])
D_formula = D + np.array([1, -1]) * (lam**2 + d2**2 - d1**2 / 2) / gap
E_formula = np.array([1, -1]) * d2 - lam * d2 / delta
# tolerances cover third- and fourth-order terms at this finite strain
assert np.allclose(D_num, D_formula, atol=0.01)
assert np.allclose(E_num, E_formula, atol=0.02)
levels = [np.linalg.eigvalsh(h) for h in (H_up, H_low)]

# ---- linear E x e vibronic model: are reduced parameters sufficient? ----
def vibronic(nmax):
    n = nmax + 1
    a = np.diag(np.sqrt(np.arange(1, n)), 1)
    q = (a + a.T) / np.sqrt(2)
    total = np.add.outer(np.arange(n), np.arange(n)).ravel()
    keep = np.where(total <= nmax)[0]
    q1 = np.kron(q, np.eye(n))[np.ix_(keep, keep)]
    q2 = np.kron(np.eye(n), q)[np.ix_(keep, keep)]
    force = np.sqrt(2 * ejt_meV * hw_meV)
    H0 = (np.kron(I2, hw_meV * np.diag(total[keep]))
          + force * (np.kron(sz, q1) + np.kron(sx, q2))) * GHZ_PER_EV / 1e3
    one = np.eye(len(keep))
    SY, SZ = np.kron(sy, one), np.kron(sz, one)
    g = np.linalg.eigh(H0)[1][:, :2]
    p = np.linalg.eigvalsh(g.conj().T @ SY @ g)[1]
    r = np.linalg.eigvalsh(g.conj().T @ SZ @ g)[1]
    Hs = H0 + delta / r * SZ
    shift = (np.linalg.eigvalsh(Hs + lam / p * SY)[:2]
             - np.linalg.eigvalsh(Hs)[:2])
    return p, r, shift


p_red, q_red, vib = vibronic(12)
assert abs(vibronic(9)[0] - p_red) < 1e-3
assert abs(q_red - (1 + p_red) / 2) < 1e-6
vib_opposite, vib_common = (vib[1] - vib[0]) / 2, (vib[1] + vib[0]) / 2
axial_exact = orbital_shifts(delta, lam)[1]
assert abs(vib_opposite - axial_exact) < 0.005
assert abs(vib_common) < 0.05 * vib_opposite

# ---- singlet of the same configuration, vibrations left out ----
# lam is the vibronically reduced constant. A singlet far above the vibrational
# quantum feels nearly the unreduced one, so this shift is an underestimate.
B0 = np.column_stack([trip[:, 1], trip[:, 4], sing])
B1 = trip[:, [0, 3]]
one_body = so_axial + two_body_sum(np.kron(embed(delta * sz), I2))
J = singlet_eV * GHZ_PER_EV
E0 = np.linalg.eigvalsh(B0.T @ one_body @ B0 + np.diag([0, 0, J, J]))[:2]
E1 = np.linalg.eigvalsh(B1.T @ one_body @ B1)
singlet_common = np.mean(E1 - E0)
assert abs(singlet_common / (lam**2 / J) - 1) < 0.05

# ---- thermal averaging: applies if branch exchange is fast compared with the
# difference between the branch shifts but slow compared with Delta ----
def thermal_average(T):
    kT = const.k * T / const.h / 1e9
    w = np.array([np.exp(-(levels[0] + delta) / kT).sum(),
                  np.exp(-(levels[1] - delta) / kT).sum()])
    mean = w @ orbital_shifts(delta, lam)[::-1] / w.sum()
    assert abs(mean / (-second * np.tanh(gap / (2 * kT))) - 1) < 0.05
    return mean


thermal = {T: thermal_average(T) for T in (1.0, 5.0, 20.0)}

print(f"Input: spin-orbit lambda = {lam:.2f} GHz, spin-spin D = {D:.2f} GHz")
print(f"Input: transverse spin-spin d2 = {d2:.2f} GHz, d1 = {d1:.2f} GHz")
print(f"Input: orbital strain coupling = {coupling_eV:.1f} eV per unit strain")
print(f"Input: strain = {strain:.1e}, strain angle = {np.rad2deg(phi):.0f} deg")
print(f"Half splitting delta = {delta:.3f} GHz")
print(f"Orbital splitting Delta = {gap:.3f} GHz = {gap/GHZ_PER_EV*1e3:.3f} meV")
print(f"Ratio lambda/delta = {lam/delta:.4f}")
print(f"Two-particle zeta giving this lambda = {zeta:.2f} GHz")
print(f"Axial-model orbital moment, ms=+1: upper {moment[1]:+.4f}, lower {moment[0]:+.4f}")
print(f"Shift ratio on doubling lambda: no strain {ratio_free:.3f}, "
      f"strained {ratio_strained:.3f}")
print(f"Second-order lambda^2/Delta = {second:.4f} GHz")
print(f"Exact axial-model shift = {axial_exact:.4f} GHz")
print(f"Higher-order remainder = {(axial_exact-second)*1e3:.2f} MHz")
print(f"Transverse spin-spin addition to D shift = "
      f"{(d2**2-d1**2/2)/gap*1e3:.2f} MHz")
for i, name in enumerate(("Upper", "Lower")):
    print(f"{name} branch D: six-level {D_num[i]:.4f} GHz, "
          f"formula {D_formula[i]:.4f} GHz")
    print(f"{name} branch rhombic E: six-level {E_num[i]:+.4f} GHz, "
          f"formula {E_formula[i]:+.4f} GHz")
    g = levels[i] - levels[i][0]
    print(f"{name} branch spin levels above its lowest: "
          f"{g[1]:.4f} and {g[2]:.4f} GHz")
print(f"Operator error ratio on doubling delta = {error_ratio:.3f}")
print("Strain sweep, axial model (d1 = d2 = 0):")
for e in (0.0, 5e-6, 1e-5, 2e-5, 5e-5, 1e-4):
    dl = coupling_eV * e * GHZ_PER_EV
    lo, hi = orbital_shifts(dl, lam)
    law = f"{lam**2/(2*dl):.4f} GHz" if dl > 0 else "not defined"
    print(f"  strain {e:.1e}: shifts {hi:+.4f}, {lo:+.4f} GHz; "
          f"lambda^2/Delta {law}")
print(f"Vibronic input: quantum {hw_meV:.0f} meV, "
      f"Jahn-Teller energy {ejt_meV:.0f} meV")
print(f"Reduction factors: spin-orbit {p_red:.4f}, strain {q_red:.4f}")
print(f"Unreduced spin-orbit constant = {lam/p_red:.3f} GHz")
print(f"Vibronic model: opposite part {vib_opposite:.4f} GHz, "
      f"common part {vib_common*1e3:+.3f} MHz")
print(f"Singlet at {singlet_eV:.1f} eV, reduced lambda (underestimate): common D shift "
      f"{singlet_common*1e3:+.4f} MHz")
print(f"Direct strain shift of D at {dD_dstrain:.0f} GHz per unit strain = "
      f"{dD_dstrain*strain*1e3:.2f} MHz")
print(f"Lifetime width for {lifetime_ns:.0f} ns = "
      f"{1e3/(2*np.pi*lifetime_ns):.2f} MHz")
print(f"Delta/k = {gap*1e9*const.h/const.k:.3f} K")
for T, value in thermal.items():
    print(f"Population-averaged spin-orbit shift at {T:.0f} K = {value:+.4f} GHz")
print("no test failed")
```

Printed output:

```
Input: spin-orbit lambda = 4.00 GHz, spin-spin D = 1.00 GHz
Input: transverse spin-spin d2 = 0.40 GHz, d1 = 0.05 GHz
Input: orbital strain coupling = 2.0 eV per unit strain
Input: strain = 5.0e-05, strain angle = 25 deg
Half splitting delta = 24.180 GHz
Orbital splitting Delta = 48.360 GHz = 0.200 meV
Ratio lambda/delta = 0.1654
Two-particle zeta giving this lambda = 8.00 GHz
Axial-model orbital moment, ms=+1: upper +0.1632, lower -0.1632
Shift ratio on doubling lambda: no strain 2.000, strained 4.000
Second-order lambda^2/Delta = 0.3309 GHz
Exact axial-model shift = 0.3286 GHz
Higher-order remainder = -2.23 MHz
Transverse spin-spin addition to D shift = 3.28 MHz
Upper branch D: six-level 1.3318 GHz, formula 1.3341 GHz
Upper branch rhombic E: six-level +0.3347 GHz, formula +0.3338 GHz
Upper branch spin levels above its lowest: 1.0014 and 1.6696 GHz
Lower branch D: six-level 0.6682 GHz, formula 0.6659 GHz
Lower branch rhombic E: six-level -0.4653 GHz, formula -0.4662 GHz
Lower branch spin levels above its lowest: 0.2115 and 1.1395 GHz
Operator error ratio on doubling delta = 3.981
Strain sweep, axial model (d1 = d2 = 0):
  strain 0.0e+00: shifts +4.0000, -4.0000 GHz; lambda^2/Delta not defined
  strain 5.0e-06: shifts +2.2561, -2.2561 GHz; lambda^2/Delta 3.3085 GHz
  strain 1.0e-05: shifts +1.4399, -1.4399 GHz; lambda^2/Delta 1.6543 GHz
  strain 2.0e-05: shifts +0.7945, -0.7945 GHz; lambda^2/Delta 0.8271 GHz
  strain 5.0e-05: shifts +0.3286, -0.3286 GHz; lambda^2/Delta 0.3309 GHz
  strain 1.0e-04: shifts +0.1651, -0.1651 GHz; lambda^2/Delta 0.1654 GHz
Vibronic input: quantum 60 meV, Jahn-Teller energy 20 meV
Reduction factors: spin-orbit 0.4065, strain 0.7032
Unreduced spin-orbit constant = 9.840 GHz
Vibronic model: opposite part 0.3286 GHz, common part -2.906 MHz
Singlet at 0.5 eV, reduced lambda (underestimate): common D shift +0.1323 MHz
Direct strain shift of D at 10 GHz per unit strain = 0.50 MHz
Lifetime width for 15 ns = 10.61 MHz
Delta/k = 2.321 K
Population-averaged spin-orbit shift at 1 K = -0.2710 GHz
Population-averaged spin-orbit shift at 5 K = -0.0756 GHz
Population-averaged spin-orbit shift at 20 K = -0.0192 GHz
no test failed
```
